\section*{How a metal's equation of state responds to a change}

Take a model wiring metal under hydrostatic pressure. Its crystal structure is fixed and its lattice static at zero temperature, so its energy per atom $E$ depends on the volume per atom $V$ alone. Let $V_0$ be the volume at zero pressure and $x=(V/V_0)^{1/3}$ the linear scale. Pressure $P=-dE/dV$ is positive in compression, and the bulk modulus is $K=-V\,dP/dV$. A prime on $K$ means $d/dP$, and a subscript 0 means $P=0$.

\subsection*{Build the tool}

The premise is the universal binding energy relation, with $E=0$ for separated atoms and $\eta>0$:
\begin{equation}
E=-E_c(1+a)e^{-a},\qquad a=\eta(x-1).
\end{equation}

\textbf{Stop and predict.} Which power of $x$ enters when $E$ is differentiated with respect to $V$?

Since $dE/da=E_c\,a\,e^{-a}$ and $dx/dV=1/(3V_0x^2)$, the power is $x^{-2}$:
\begin{equation}
P=\frac{E_c\eta^2}{3V_0}\,\frac{1-x}{x^2}\,e^{\eta(1-x)}.
\end{equation}
Applying $K=-(x/3)\,dP/dx$ at $x=1$ gives $K_0=E_c\eta^2/(9V_0)$. Hence
\begin{equation}
P=3K_0\,\frac{1-x}{x^2}\,e^{\eta(1-x)},
\label{eq:P}
\end{equation}
\begin{equation}
K=\frac{K_0}{x^2}\left[1+(1-x)(1+\eta x)\right]e^{\eta(1-x)}.
\label{eq:K}
\end{equation}
Equation \eqref{eq:P} is the Rose--Vinet equation. To identify $\eta$, put $\varepsilon=1-x$ and $p=P/K_0$ and expand:
\begin{align}
p&=3\varepsilon+3(\eta+2)\varepsilon^2+\dots,\\
K/K_0&=1+(2\eta+3)\varepsilon+\left(\tfrac32\eta^2+4\eta+5\right)\varepsilon^2+\dots
\end{align}
Eliminating $\varepsilon$ gives
\begin{equation}
\frac{K}{K_0}=1+\left(1+\tfrac23\eta\right)p-\frac{\eta^2+6\eta+2}{18}\,p^2+\dots
\end{equation}
The coefficients of $p$ and $p^2$ are $K_0'$ and $\tfrac12K_0K_0''$. Therefore
\begin{equation}
\eta=\tfrac32(K_0'-1),\qquad E_c=\frac{9K_0V_0}{\eta^2}=\frac{4K_0V_0}{(K_0'-1)^2},
\label{eq:Ec}
\end{equation}
\begin{equation}
K_0K_0''=\frac{19}{36}-\frac{K_0'}{2}-\frac{K_0'^2}{4}.
\label{eq:K2}
\end{equation}
The condition $\eta>0$ means $K_0'>1$.

\subsection*{The starting state}

The model's assumed parameters are $K_0=140$~GPa, $K_0'=5$ and $V_0=12$~\AA$^3$. Compress it to $V/V_0=0.95$, so that $c=1-V/V_0$ is 5.0\%. Equation \eqref{eq:P} gives $P=8.16$~GPa, and equation \eqref{eq:Ec} gives $E_c=2.62$~eV per atom. Each change below starts from this state.

\subsection*{Change 1: double $K_0$ at the same pressure}

\textbf{Stop and predict.} $K_0'$ and $V_0$ stay fixed. Does the compression $c$ fall to half, to less than half, or to more than half?

\emph{Reasoning.} Pressure enters through $P/K_0$, so doubling $K_0$ acts like halving $P$ in the original metal. The slope of pressure against compression is
\begin{equation}
\frac{dP}{dc}=\frac{V_0K}{V}=\frac{K_0}{x^4}\left[\frac2x-1+\eta(1-x)\right]e^{\eta(1-x)}.
\end{equation}
For $0<x\le1$ each factor is positive, and each one that varies grows as $x$ falls. The curve therefore steepens, and the first half of the pressure produces more than half of the compression. For the size, expand to second order:
\begin{equation}
\frac{P}{K_0}=c+\frac{K_0'+1}{2}c^2+\dots
\end{equation}
Halving the left side gives the new compression
\begin{equation}
c_1=\frac c2+\frac{K_0'+1}{8}c^2+\dots
\end{equation}
These two terms predict 2.69\%.

\emph{Calculation.} Solving equation \eqref{eq:P} numerically gives $c_1=2.69$\%, which is more than half the original compression.

\subsection*{Change 2: raise $K_0'$ at the same volume}

Raise $K_0'$ to an assumed 6, with $K_0$ and $V_0$ fixed.

\textbf{Stop and predict.} What happens to the pressure, and what happens to the well depth $E_c$?

\emph{Reasoning.} In equation \eqref{eq:P} the change enters through the exponential, so
\begin{equation}
\frac{P_{\rm new}}{P}=\exp\left[\tfrac32\,\Delta K_0'\,(1-x)\right].
\label{eq:ratio}
\end{equation}
The pressure rises. Because $c=(1-x)(1+x+x^2)$ and the second factor is below 3, we have $1-x>c/3$. The relative rise thus exceeds $\tfrac12\Delta K_0'\,c$, which is 2.5\%. The well becomes shallower, since $E_c$ varies as $(K_0'-1)^{-2}$ while its curvature at the bottom is held fixed.

\emph{Calculation.} The pressure becomes 8.37~GPa, a rise of 2.58\%. The well depth falls to 1.68~eV, which is 0.64 of its former value.

\subsection*{Change 3: raise $K_0'$, but hold $E_c$}

Make the same change in $K_0'$ at the same volume. This time $E_c$ and $V_0$ are fixed and $K_0$ must adjust.

\textbf{Stop and predict.} Is the pressure rise larger or smaller than in Change 2?

\emph{Reasoning.} Equation \eqref{eq:Ec} now requires $K_0=E_c(K_0'-1)^2/(4V_0)$, which increases. This factor multiplies the ratio \eqref{eq:ratio}, so the rise is larger.

\emph{Calculation.} $K_0$ becomes 219~GPa and the pressure 13.1~GPa, or 1.60 times the starting pressure. The response to $K_0'$ is defined once the quantities held fixed are named.

\subsection*{Change 4: raise $K_0'$ at the same pressure}

Return to fixed $K_0$ and $V_0$, and keep the starting pressure while $K_0'$ rises to 6.

\textbf{Stop and predict.} The linear law $K=K_0+K_0'P$ says that $K$ gains $P\,\Delta K_0'$. Does the second-order term raise or lower this gain?

\emph{Reasoning.} By equation \eqref{eq:K2}, a larger $K_0'$ makes $K_0''$ more negative. Including the term $\tfrac12K_0''P^2$ gives
\begin{equation}
\Delta K=P\,\Delta K_0'-\frac{P^2}{2K_0}\left[\frac{\Delta K_0'}{2}+\frac{\Delta(K_0'^2)}{4}\right]+\dots
\end{equation}
The gain is lowered, from 8.16~GPa to a predicted 7.38~GPa.

\emph{Calculation.} Solving equation \eqref{eq:P} for the new $x$ and inserting it in equation \eqref{eq:K} raises $K$ from 179 to 187~GPa. The gain is 7.57~GPa, below the linear value.

\subsection*{Change 5: stretch instead of compress}

Restore all the starting parameters and replace $x=1-\varepsilon$ by $x=1+\varepsilon$, with the same $\varepsilon=0.0170$.

\textbf{Stop and predict.} The pressure becomes negative. Is its magnitude equal to the starting pressure?

\emph{Reasoning.} Equation \eqref{eq:P} gives
\begin{equation}
\frac{|P(1+\varepsilon)|}{P(1-\varepsilon)}=\left(\frac{1-\varepsilon}{1+\varepsilon}\right)^2e^{-2\eta\varepsilon}.
\end{equation}
Both factors are below 1 for $0<\varepsilon<1$, so the tension is weaker than the compression. To first order in $\varepsilon$ the ratio is $1-(4+2\eta)\varepsilon=1-(3K_0'+1)\varepsilon$, which predicts 0.729.

\emph{Calculation.} The pressure is −6.22~GPa, and the full ratio is 0.762. A larger $K_0'$ would lower this ratio further, because $\eta$ stands in the decaying exponential.